Why hydrogen aids Mg doping of GaN and must then leave

**Question.** Hydrogen binds to magnesium in GaN and makes it electrically inactive. Why, then, can growing the crystal in hydrogen give a better p-type film, and what must happen to the hydrogen afterwards?

**The mechanism**

A magnesium atom on a gallium site is an acceptor. Once it has taken an electron it is Mg⁻, and the cost of forming it falls as the Fermi level E_F rises, because the electron is drawn from that level. Donors behave oppositely: the cost of a positive defect rises with E_F. A crystal that takes up Mg therefore works against itself. The acceptors pull E_F towards the valence band, where further Mg⁻ is expensive and nitrogen vacancies, which are donors, are cheap.

Interstitial hydrogen in p-type GaN is the donor H⁺. Supplied during growth, it balances part of the negative charge of Mg⁻, so E_F need not fall as far. More Mg enters and fewer vacancies form.

It is thus inaccurate to say that hydrogen reduces compensation during growth. It reduces compensation by vacancies, but it compensates the acceptors itself, and the hole density at the growth temperature falls. Besides admitting more Mg, it exchanges a donor that stays in the crystal for one that can be taken out. Annealing has to complete the exchange: it must break the Mg–H pairs and also remove the hydrogen, while Mg and the vacancies stay in place.

**Densities during growth**

Assume dilute defects, Boltzmann carriers and local equilibrium at the growth temperature T, with fixed chemical potentials of Mg and N. Measure E_F from the valence-band edge. Species i has charge q_i in units of the elementary charge, density c_i, density of available states N_i, and formation energy ε_i at E_F = 0. The free energy per volume is

G = Σ c_i [ε_i + kT(ln(c_i/N_i) − 1)].

It is minimized under neutrality, Σ q_i c_i = 0. Adding φ Σ q_i c_i with a multiplier φ and differentiating with respect to c_i gives

ε_i + kT ln(c_i/N_i) + q_i φ = 0.

For holes, q = +1 and ε = 0, so p = N_v exp(−φ/kT), where N_v is the effective density of valence-band states. This is the Boltzmann law with φ = E_F. Hence

c_i = a_i exp(−q_i E_F/kT), a_i = N_i exp(−ε_i/kT).

With x = exp(E_F/kT), the charged species are

[Mg⁻] = A x, p = N_v/x, n = n₀x,
[H⁺] = h/x, [V⁺] = v/x, [V³⁺] = w/x³.

Here V is the nitrogen vacancy, n is the electron density, and A, h, v, w and n₀ are the amplitudes a_i. Raising x increases Mg⁻ and lowers both vacancy states, the triply charged one by the cube of the factor.

The hydrogen reservoir is ideal H₂ gas at pressure P. Half the chemical potential of a molecule, relative to half a molecule at 0 K, is

μ_H = ½ kT ln[Pλ³/(kT Z_rot)],

with λ the thermal wavelength and Z_rot the rotational partition function. Taking four bond sites for hydrogen per Ga site, and N_s Ga sites per volume,

h = 4N_s exp[−(E_H − μ_H)/kT],

where E_H is the energy of H⁺ at E_F = 0 on the same reference. Vibrations of hydrogen in the crystal are absorbed into E_H, taken as constant. At fixed T, h is proportional to P^(1/2).

**How strongly hydrogen moves the Fermi level**

Raise μ_H by dμ_H at fixed temperature and fixed Mg and N reservoirs. Only the amplitude of H⁺ changes directly, while every charged density responds to E_F:

kT d ln c_i = δ_iH dμ_H − q_i dE_F,

where δ_iH is 1 for H⁺ and 0 otherwise. Neutrality must survive the change, so Σ q_i c_i d ln c_i = 0. Inserting the line above gives

[H⁺] dμ_H − (Σ q_i² c_i) dE_F = 0,

dE_F/dμ_H = [H⁺]/Σ q_i² c_i.

The right side is positive, so within this model hydrogen always raises E_F. It also has an upper bound. Neutrality requires [Mg⁻] + n ≥ [H⁺], so the denominator is at least 2[H⁺] and the derivative is at most 1/2. Since dμ_H = ½ kT d ln P and kT d ln[Mg⁻] = dE_F,

d ln[Mg⁻]/d ln P = ½ dE_F/dμ_H ≤ 1/4.

The quarter power is approached when Mg⁻ and H⁺ carry nearly all the charge. With little hydrogen the exponent tends to zero, because holes and vacancies then set E_F.

A closed form exists when V³⁺ can be dropped. Neutrality becomes

(N_v + v + h)/x = (A + n₀)x.

Solving for x and multiplying by A,

[Mg⁻] = A √[(N_v + v + h)/(A + n₀)].

Relative to growth without hydrogen, at the same temperature and reservoirs, Mg⁻ rises by the factor

R = √[1 + h/(N_v + v)].

This factor stays above one when v = 0. Vacancies are therefore not needed for hydrogen to raise Mg incorporation, since H⁺ can replace holes as the positive partner. Vacancies even lower R, because they have already raised E_F in the hydrogen-free crystal.

**What pairing adds**

Let a neutral MgH pair be bound by E_b relative to separate Mg⁻ and H⁺, and let hydrogen occupy any of the four bonds next to Mg. The pair then has 4N_s states per volume, and its formation energy is the sum of those of its parts minus E_b. Dividing its density by the product of the free densities gives

[MgH] = K[Mg⁻][H⁺], K = exp(E_b/kT)/N_s.

The factor 4 cancels because free H⁺ has the same four sites per Ga. As a test, all arrangements of 400 Mg and 400 H on 200,000 Ga sites, with at most one H per Mg, were summed at 1300 K with E_b = 0.7 eV. The sum gives 155.4 pairs on average, and mass action gives 155.1.

Inserting Ax and h/x yields [MgH] = KAh. The Fermi level has cancelled, as it must for a neutral defect. The neutral acceptor, Mg⁻ with a bound hole, has density

[Mg⁰] = 4(p/N_v) exp(E_A/kT)[Mg⁻] = 4A exp(E_A/kT),

where E_A is the acceptor ionization energy and 4 the degeneracy factor. It does not depend on hydrogen at all. The gain in total Mg, M = [Mg⁻] + [Mg⁰] + [MgH], therefore splits into two parts:

ΔM = A(x₁ − x₀) + KAh.

Subscripts 0 and 1 mark growth without and with hydrogen. The first part comes from the Fermi level, the second from pairing.

**Numbers for growth**

Take a 500 nm film grown at 1300 K, either without H₂ or with 200 Torr of it. The defect energies are rough model values in the regime of GaN:

- Mg⁻ costs 1.6 eV and V⁺ 0.7 eV at E_F = 0.
- The vacancy changes from 3+ to + at E_F = 0.5 eV.
- E_b = 0.7 eV, E_A = 0.2 eV and E_H = −0.7 eV.

With N_s = 4.4×10²² cm⁻³ and kT = 0.112 eV, the amplitudes are A = 2.76×10¹⁶, N_v = 4.16×10²⁰ and h = 8.13×10²¹ cm⁻³. Electrons are negligible.

Without hydrogen, E_F = 0.559 eV. In units of 10¹⁸ cm⁻³, the positive charge is 2.84 from holes, 0.58 from V⁺ and 3 × 0.204 = 0.61 from V³⁺. The sum, 4.04, equals [Mg⁻]. Vacancies carry about 30% of it. Adding 0.66 of Mg⁰ gives M = 4.69.

With hydrogen, E_F = 0.709 eV. H⁺ supplies 14.5 of the 15.4 units that balance Mg⁻, and holes drop to 0.74. The pairs contribute

KAh = 1.176×10⁻²⁰ × 2.758×10¹⁶ × 8.133×10²¹ = 2.64×10¹⁸ cm⁻³.

Total Mg is now 1.87×10¹⁹ cm⁻³, a gain of 4.0. Of the added 1.40×10¹⁹ cm⁻³, 1.14×10¹⁹ comes from the Fermi level and 0.26×10¹⁹ from pairing. With E_b = 0.7 eV most of the hydrogen is free at this temperature and the pairs are the smaller part. This depends on the binding energy: the pair term grows as exp(E_b/kT) and overtakes the Fermi-level part near E_b = 0.86 eV.

The total vacancy density falls from 7.9×10¹⁷ to 1.6×10¹⁷ cm⁻³. V⁺ falls by 3.8, the same factor by which Mg⁻ rises, and V³⁺ by its cube, about 56. The pressure exponent of Mg⁻ is 0.235, close to the limit of 1/4.

If vacancies are forbidden, Mg⁻ rises by √(1 + 8133/416) = 4.53 instead of 3.82. This confirms that suppressing vacancies is a second benefit and not the cause of the higher Mg content.

**Why the hydrogen has to leave**

Write neutrality at growth as

[Mg⁻] − [H⁺] − [V⁺] − 3[V³⁺] = p − n.

Add [Mg⁰] to both sides, then add and subtract [MgH] on the left. With H = [H⁺] + [MgH] the total hydrogen,

M − H − [V⁺] − 3[V³⁺] = p + [Mg⁰] − n.

The left side counts acceptors not already committed to hydrogen or vacancies in their growth charge states. It falls from 3.5×10¹⁸ to 1.4×10¹⁸ cm⁻³ when H₂ is added. The hydrogen taken up, 1.72×10¹⁹ cm⁻³, exceeds the extra Mg, 1.40×10¹⁹ cm⁻³, and the drop in vacancies makes up only part of the difference.

During cooling a further change matters. In a p-type film at 300 K, E_F lies well below 0.5 eV, so each vacancy is triply charged and compensates three acceptors. Let V be the frozen total vacancy density, and let every remaining hydrogen atom be paired. The unpaired acceptors number M − H. Neutrality gives [Mg⁻] = p + 3V, so [Mg⁰] = M − H − 3V − p. The ratio [Mg⁰]/[Mg⁻] found above then becomes

p(p + 3V)/(M − H − 3V − p) = Φ, Φ = (N_v/4) exp(−E_A/kT),

with N_v and kT now taken at 300 K, where Φ = 5.0×10¹⁵ cm⁻³. When p and Φ are both much smaller than 3V, p ≈ Φ(M − H − 3V)/(3V): the ratio of net acceptors to donors counts, not the Mg content alone.

Three films without an anneal show the consequence:

- Grown without H₂: 5.0×10¹⁵ holes per cm³.
- Grown with H₂, all its growth hydrogen kept: 1.1×10¹⁶ cm⁻³. It has fewer net acceptors than the first film, but also far fewer vacancies.
- Grown with H₂ and cooled in it, with hydrogen exchange stopping at 1000 K: 1.1×10¹¹ cm⁻³.

In the third film, hydrogen uptake during cooling raises H to 1.85×10¹⁹ cm⁻³. The remaining M − H is too small to hold all vacancies in the 3+ state, so E_F sits near the vacancy level at 0.5 eV and the film is highly resistive. The p-type formula does not apply to it.

**Breaking pairs is not enough**

At 1000 K this third film has 45% of its hydrogen in pairs and 55% free. Suppose it is sealed, so that no hydrogen escapes. Free H⁺ diffuses with D = 10⁻³ exp(−0.7 eV/kT) cm²/s and is captured when it comes within r_c, the distance at which its Coulomb attraction to Mg⁻ equals kT. The capture coefficient is 4πr_cD, and detailed balance fixes the release rate as 4πr_cD/K. At 1000 K, r_c ≈ 1.8 nm is comparable to the screening length of about 1.5 nm, so these rates are rough, while their ratio K does not depend on r_c. Integrating this balance while cooling at 1 K/s, with all unpaired Mg treated as charged, leaves essentially all the hydrogen paired at 300 K. Dissociation in a sealed film is undone.

In an open film the hydrogen can diffuse out. Capture and release are fast here: a pair lives about 0.12 μs at 1000 K. The free fraction thus keeps its local equilibrium value f = 1/(1 + K[Mg⁻]) = 0.555. Since free hydrogen alone moves, the total hydrogen density C obeys, for uniform f and with drift in internal electric fields neglected,

∂C/∂t = D ∂²(fC)/∂z² = fD ∂²C/∂z².

Let the substrate at z = 0 reflect hydrogen and the surface at z = L absorb it. The slowest mode is cos(πz/2L), which has zero slope at 0 and vanishes at L. Its decay time is

t = 4L²/(π²fD) = 6.2 ms

for L = 500 nm. Treating diffusion, capture and release explicitly on a grid, with the same uniform [Mg⁻], gives the same time to within 1%. This is the time for bulk transport with a perfectly absorbing surface. Practical activation anneals last minutes, so bulk transport with these parameters cannot be what limits them. Recombination of hydrogen into H₂ at the surface is a plausible bottleneck, but that is a conjecture here.

**How clean the annealing gas must be**

Given time, hydrogen reaches equilibrium with the annealing gas while M and V stay frozen. Three conditions at 1000 K determine the result:

[H⁺] = h p/N_v,
[Mg⁻] = p + [H⁺] + q̄V,
M = [Mg⁻]{1 + 4(p/N_v) exp(E_A/kT) + K[H⁺]}.

Here q̄ is the mean vacancy charge, and h, N_v and K take their 1000 K values. The residual hydrogen is H = [H⁺](1 + K[Mg⁻]).

At a residual H₂ pressure of 10⁻³ Torr, H = 6.0×10¹⁸ cm⁻³, about a third of the Mg. At 10⁻⁶ Torr it is 2.8×10¹⁷ cm⁻³, or 1.5% of the Mg. For the cleaner anneal, 3V = 4.67×10¹⁷ cm⁻³ and

M − H − 3V = (187.3 − 2.8 − 4.7)×10¹⁷ = 1.80×10¹⁹ cm⁻³.

Solving the quadratic for p gives

p = ½{−(3V + Φ) + √[(3V + Φ)² + 4Φ(M − H − 3V)]} = 1.5×10¹⁷ cm⁻³.

This is about 30 times the value for the film grown without H₂. The poorer anneal still gives 1.1×10¹⁷ cm⁻³. The loss is modest mainly because the net acceptor density M − H − 3V falls by only about a third. The hole density falls slightly less, by 27%, since p is not negligible beside 3V.

The annealed film holds four times the Mg that hydrogen-free growth would admit at 1300 K from the same reservoirs. It is metastable, and the argument fails if Mg can diffuse or precipitate during the anneal.

**When Mg supply is the limit**

The gain in Mg assumes fixed chemical potentials. If every arriving Mg atom is incorporated anyway, hydrogen cannot raise M. Fix M at 4.69×10¹⁸ cm⁻³, the hydrogen-free value, and grow with 200 Torr H₂. Vacancies then fall to 4.4×10¹⁶ cm⁻³, and removing all hydrogen leaves 9.8×10¹⁶ holes per cm³ at 300 K.

That is about 20 times the hydrogen-free result, with no extra Mg. In this example, most of the electrical benefit can therefore be had through fewer vacancies alone. A higher hole density after a hydrogen-assisted process does not by itself show that more Mg went in.

**The model beside real films**

GaN:Mg grown from metal-organic sources commonly contains of order 10¹⁹ Mg per cm³, is resistive before activation, and has a room-temperature hole density of roughly a few 10¹⁷ cm⁻³ afterwards. The model's Mg content is in this range and its hole density is somewhat low. Real growth uses ammonia, which also supplies hydrogen, so the film without H₂ is an idealized control. Changing the gas may also alter the nitrogen chemical potential, held fixed here. The fixed Mg chemical potential is an assumption too: under full supply control the Mg gain drops from 4.0 to 1.

The vacancy energy matters more for holes than for Mg. Changing it from 0.7 to 0.6 eV gives a Mg gain of 3.5 and, with all hydrogen removed, a hole gain of about 100. At 0.8 eV the gains are 4.3 and about 15. The hydrogen energy matters strongly for both gains, since a large benefit requires h well above N_v + v. The Mg gain is 11 for E_H = −0.9 eV, 1.8 for −0.5 eV, 1.15 for −0.3 eV and 1.01 for 0, with hole gains of about 86, 7, 2 and 1.1. The direction survives, but the size does not, and the factor of 30 is not a prediction for a particular reactor.

Screened attraction between charges, neglected above, lowers the energy of singly charged defects and of holes by an estimated 0.03 eV without H₂ and 0.045 eV with it. Applied once, this raises total Mg to 7.0×10¹⁸ and 2.7×10¹⁹ cm⁻³, a ratio of 3.8. The estimate is not converged, however. V³⁺ gains nine times the energy of a singly charged defect, and the added V³⁺ strengthens the attraction further, mostly in the film without H₂. Repeated until it settles, the estimate gives 1.0×10¹⁹ and 2.9×10¹⁹ cm⁻³, a Mg gain of 2.9, with about three times as many vacancies in the film without H₂ as found above. The gain of 4.0 belongs to the model without ion attraction, and so do the vacancy densities and the hole densities calculated from them. At 300 K, lowering E_A by the Coulomb energy at the mean spacing of ionized acceptors, about 0.013 eV, raises the hole density to 2.2×10¹⁷ cm⁻³. Hole degeneracy during growth is a correction of about 0.2%.

Vacancies are less securely frozen than Mg is assumed to be. With a rough migration barrier of 2.6 eV, V³⁺ travels about 7 nm in 600 s at 1000 K. That is far less than the film thickness, so by this estimate vacancies do not escape, but it exceeds the mean Mg spacing M^(−1/3) ≈ 4 nm. Cooling from 1300 to 1000 K at 1 K/s moves them further by the same estimate, about 40 nm in the film without H₂ and 9 nm in the film with it. They could therefore meet Mg and form complexes, whose effect on the hole density is not included. The numerical output below lists the densities for each history.

Computed values

```
Inputs: growth 1300 K, anneal 1000 K, room 300 K
H2 pressure: growth 200, anneal 1e-06 Torr
Formation energy at EF=0: Mg- 1.6, V+ 0.7 eV
H+ energy at EF=0: -0.7 (0 K reference), 0.344 (growth gas) eV
V(3+/+) 0.5, pair binding 0.7, acceptor 0.2 eV
Ga sites 4.4e+22 cm^-3; growth gap 2.8 eV
Masses: hole 1.5, electron 0.2 m_e; permittivity 9.5
H diffusion: D0 1e-03 cm^2/s, barrier 0.7 eV; film 500 nm
Growth kT 0.1120 eV; K 1.176e-20 cm^3
Amplitudes: Nv 4.159e+20, A 2.758e+16, h 8.133e+21 cm^-3
Amplitudes: v(V+) 8.506e+19, V3+ 6.404e+23 cm^-3
Growth without H2: EF 0.559 eV, holes 2.842e+18 cm^-3
  Mg- 4.036e+18, Mg0 6.577e+17, MgH 0.000e+00 cm^-3
  H+ 0.000e+00, V+ 5.813e+17, V3+ 2.044e+17 cm^-3
  total Mg 4.694e+18, H 0.000e+00, V 7.857e+17 cm^-3
Growth with H2: EF 0.709 eV, holes 7.430e+17 cm^-3
  Mg- 1.544e+19, Mg0 6.577e+17, MgH 2.637e+18 cm^-3
  H+ 1.453e+19, V+ 1.520e+17, V3+ 3.653e+15 cm^-3
  total Mg 1.873e+19, H 1.717e+19, V 1.556e+17 cm^-3
Mg total gain 3.99; vacancy reduction 5.05 (ratios)
Mg gain parts: Fermi level 1.140e+19, pairs 2.637e+18 cm^-3
Lever dEF/dmu_H 0.470; Mg- pressure exponent 0.235
Mg- gain: with vacancies 3.82, without 4.53 (ratios)
Lattice pairs: direct 155.35, mass action 155.11
H after 1000 K contact with 200 Torr H2: 1.849e+19 cm^-3
H after anneal at 1e-3 Torr H2: 5.992e+18 cm^-3
H after anneal at 1e-6 Torr H2: 2.805e+17 cm^-3
Residual H/Mg: 1.50 %
300 K holes, grown without H2: 4.969e+15 cm^-3
300 K holes, growth H all kept: 1.142e+16 cm^-3
300 K holes, cooled in H2: 1.144e+11 cm^-3
300 K holes, 1e-3 Torr anneal: 1.067e+17 cm^-3
300 K holes, 1e-6 Torr anneal: 1.464e+17 cm^-3
300 K holes, all H removed: 1.482e+17 cm^-3
300 K hole formula: 1.464e+17 cm^-3; gain over no-H2 film 29.5
Sealed film, H paired: 44.6 % at 1000 K, 100.00 % after cooling
Pair lifetime at 1000 K 1.17e-07 s; free H part 0.555
Bulk escape time: formula 6.153e-03, operator 6.154e-03 s
Fixed Mg supply with H2: Mg 4.694e+18, V 4.366e+16 cm^-3
Fixed Mg supply, H removed: 300 K holes 9.809e+16 cm^-3
V+ energy 0.6 eV: Mg gain 3.54; holes 7.13e+14 to 7.37e+16 cm^-3
V+ energy 0.8 eV: Mg gain 4.29; holes 1.45e+16 to 2.22e+17 cm^-3
Ionic screening energy: no H2 0.027, H2 0.045 eV
First-order screened Mg: no H2 7.00e+18, H2 2.66e+19 cm^-3
Acceptor lowering 0.013 eV; holes then 2.16e+17 cm^-3
Growth hole degeneracy correction 0.24 %
V3+ path in 600 s at 1000 K (2.6 eV barrier): 7.0 nm
```
